# Charge-transfer satellites in absorption and photoemission: limits and scaling for a NiO memory oxide

Core photoemission (XPS) and core absorption (XAS) can start from the same mixed ground state and still give very different weights to the ligand-hole line. XPS removes the core electron from the site. XAS places it in the d shell, where it fills one hole and repels the other d electrons. This tutorial derives both weight ratios, follows them through the limits of each parameter, and evaluates them for a model NiO film in a memory cell.

## 1. Model and conventions

Take one metal site with $h$ equivalent d holes. Each empty d orbital $d_j$ hybridises with its own filled ligand orbital $L_j$. Four energies enter:

- $\Delta>0$: cost of moving the first electron from a ligand orbital to the d shell.
- $U\ge 0$: repulsion per pair of d electrons.
- $Q>0$: lowering of each d electron's energy by the core hole.
- $T>0$: hopping between $d_j$ and $L_j$, taken equal with and without the core hole.

Multiplet splittings, ligand bandwidth and lifetime broadening are left out. Line weights are squared overlaps (the sudden approximation in XPS), and the dipole amplitude into a given d orbital is constant in XAS.

Let $|k\rangle$ be the normalised symmetric state with $k$ electrons transferred. Its energy and its coupling to the next state are

$$E_k=k\Delta+\tfrac12k(k-1)U,\qquad \langle k+1|H|k\rangle=T\sqrt{(k+1)(h-k)} .$$

The two experiments change this ladder as follows.

| | Number of open holes | Cost of first transfer | First coupling |
|---|---|---|---|
| Ground state | $h$ | $\Delta$ | $\sqrt h\,T$ |
| XPS final state | $h$ | $\Delta-Q$ | $\sqrt h\,T$ |
| XAS final state | $h-1$ | $\Delta+U-Q$ | $\sqrt{h-1}\,T$ |

The pair repulsion $U$ stays in all three ladders.

In XAS the electron enters one orbital $d_i$. The pair $(d_i,L_i)$ is then full and takes no further part in the hopping. Since the hopping conserves the number of electrons in each pair, final states with different $i$ do not mix. Every $i$ therefore gives the same weight ratio. Projecting $|k\rangle$ on an empty $d_i$ multiplies its amplitude by $\sqrt{(h-k)/h}$.

For NiO, formal valence counting gives Ni$^{2+}$ with configuration $3d^8$. The model places both holes in $e_g$ orbitals with parallel spin, so $h=2$. The assumed parameters are $\Delta=$ 6 eV, $U=$ 8 eV, $Q=$ 9 eV and $T=$ 0.5 eV. All numbers below belong to this model.

## 2. The two weight ratios at small T

To first order in $T$ the ground state is

$$|g\rangle=|0\rangle-\frac{\sqrt h\,T}{\Delta}|1\rangle .$$

**XPS.** The ligand-hole final state is $|1\rangle+\frac{\sqrt h\,T}{\Delta-Q}|0\rangle$. Its overlap with $|g\rangle$ is

$$\sqrt h\,T\left(\frac1{\Delta-Q}-\frac1\Delta\right)=\frac{\sqrt h\,TQ}{\Delta(\Delta-Q)} .$$

The ionic line has overlap 1 at this order. The ratio of ligand-hole to ionic weight is therefore

$$r_P=\frac{hT^2Q^2}{\Delta^2(\Delta-Q)^2}.$$

**XAS.** The projection turns the ground-state amplitude $-\sqrt h\,T/\Delta$ into $-\sqrt{h-1}\,T/\Delta$. The ligand-hole final state is $|1\rangle+\frac{\sqrt{h-1}\,T}{\Delta+U-Q}|0\rangle$ in the ladder with $h-1$ holes. Hence

$$r_A=\frac{(h-1)T^2(Q-U)^2}{\Delta^2(\Delta+U-Q)^2}.$$

The amplitude is a difference between final and initial mixing. At $Q=U$ the two mixings agree and $r_A$ vanishes at order $T^2$. At $h=1$ the absorbed electron fills the only hole, no transfer remains possible, and the satellite is absent at any $T$.

## 3. Dimensional analysis: one function for both spectra

Four energies contain one unit, so a weight ratio can depend only on $h$ and three quotients, $T/\Delta$, $U/\Delta$ and $Q/\Delta$. Multiplying all four energies by a common factor changes no ratio. At small $T$ both results use the same function:

$$r_P=\frac{hT^2}{\Delta^2}f\!\left(\frac Q\Delta\right),\qquad r_A=\frac{(h-1)T^2}{\Delta^2}f\!\left(\frac{Q-U}\Delta\right),\qquad f(x)=\frac{x^2}{(1-x)^2}.$$

Absorption thus acts as photoemission with one hole fewer and with $Q$ replaced by $Q-U$. Expanding $f$ gives

$$f(x)\simeq x^2(1+2x)\quad(|x|\ll1),\qquad f(x)\simeq1+\frac2x\quad(|x|\gg1).$$

The leading forms $x^2$ and $1$ meet at $|x|=1$. The crossovers lie at $Q=\Delta$ in XPS and at $|Q-U|=\Delta$ in XAS. On the positive side, $x=1$ is also the pole of $f$, treated in Section 6.

The logarithmic slopes with respect to $Q$ are

$$\frac{\partial\ln r_P}{\partial\ln Q}=\frac{2\Delta}{\Delta-Q},\qquad \frac{\partial\ln r_A}{\partial\ln Q}=\frac{2Q\Delta}{(Q-U)(\Delta+U-Q)} .$$

For the NiO model they are −4.00 and 21.6. The small absorption satellite responds more strongly to a relative change of $Q$, because it sits close to its zero.

## 4. Limits of Q, Δ, U and h

Each row follows from the expansions of $f$, with $T$ small enough for Section 2 to hold.

| Limit | $r_P$ | $r_A$ |
|---|---|---|
| $Q\to0$, $U>0$ | $\dfrac{hT^2Q^2}{\Delta^4}\left(1+\dfrac{2Q}\Delta\right)$ | $\dfrac{(h-1)T^2U^2}{\Delta^2(\Delta+U)^2}\left[1-\dfrac{2Q\Delta}{U(\Delta+U)}\right]$ |
| $Q\gg\Delta,U$ | $\dfrac{hT^2}{\Delta^2}\left(1+\dfrac{2\Delta}Q\right)$ | $\dfrac{(h-1)T^2}{\Delta^2}\left(1+\dfrac{2\Delta}Q\right)$ |
| $\Delta\gg Q,U$ | $\dfrac{hT^2Q^2}{\Delta^4}\left(1+\dfrac{2Q}\Delta\right)$ | $\dfrac{(h-1)T^2(Q-U)^2}{\Delta^4}\left[1+\dfrac{2(Q-U)}\Delta\right]$ |
| $\Delta\ll Q,\lvert Q-U\rvert$ | $\dfrac{hT^2}{\Delta^2}\left(1+\dfrac{2\Delta}Q\right)$ | $\dfrac{(h-1)T^2}{\Delta^2}\left(1+\dfrac{2\Delta}{Q-U}\right)$ |
| $U\to0$ | independent of $U$ | $\dfrac{(h-1)T^2Q^2}{\Delta^2(\Delta-Q)^2}\left[1-\dfrac{2U\Delta}{Q(\Delta-Q)}\right]$ |
| $U\gg Q,\Delta$ | independent of $U$ | $\dfrac{(h-1)T^2}{\Delta^2}\left(1-\dfrac{2\Delta}U\right)$ |

Three consequences follow.

1. With a weak core potential the XPS satellite disappears, but the XAS satellite does not. The added d electron is itself a perturbation of strength $U$.
2. With a very strong core potential both ratios approach the ground-state admixture, apart from the hole count.
3. Increasing $U$ from zero does not suppress the XAS satellite indefinitely. For $U\gg Q,\Delta$ the repulsion from the added electron dominates, and $r_A$ tends to a nonzero value.

## 5. When is absorption really suppressed?

Divide the two results. The hopping cancels:

$$S=\frac{r_A}{r_P}=\frac{h-1}{h}\left[1-\frac{U\Delta}{Q(U+\Delta-Q)}\right]^2 .$$

For the NiO model, $S=$ 0.00222.

To find where $S=1$ for $h\ge2$ and $U>0$, set $\kappa=\sqrt{(h-1)/h}$ and $\Sigma=U+\Delta$. For $0<Q<\Sigma$, the condition $S<1$ becomes $Q(\Sigma-Q)>\kappa U\Delta/(1+\kappa)$. It is met between

$$Q_\pm=\frac\Sigma2\pm\sqrt{\frac{\Sigma^2}4-\frac{\kappa U\Delta}{1+\kappa}} .$$

For $Q>\Sigma$ the condition is $Q(Q-\Sigma)>\kappa U\Delta/(1-\kappa)$, which is met above

$$Q_3=\frac\Sigma2+\sqrt{\frac{\Sigma^2}4+\frac{\kappa U\Delta}{1-\kappa}} .$$

With the assumed $\Delta$ and $U$, the crossovers are $Q_-=$ 1.60 eV, $Q_+=$ 12.4 eV and $Q_3=$ 19.8 eV. The assumed $Q$ lies between the first two. Below $Q_-$, and between $Q_+$ and $Q_3$, the small-$T$ formulas give the larger satellite ratio to absorption.

## 6. Degeneracies: where the small-T formulas stop

Perturbation theory needs each coupling to be small against the separation of the states it joins. As a border, take the point where twice the coupling equals the separation.

| States that mix | Border | Border value of $T$ for the NiO model |
|---|---|---|
| Ground-state ladder | $2\sqrt h\,T=\Delta$ | 2.12 eV |
| XPS final states | $2\sqrt h\,T=\lvert\Delta-Q\rvert$ | 1.06 eV |
| XAS final states | $2\sqrt{h-1}\,T=\lvert\Delta+U-Q\rvert$ | 2.50 eV |

In this model the XPS final states reach their border first.

For $h=2$ the doubly transferred XPS state also matters. It lies at $2(\Delta-Q)+U$ and couples to the ionic state in second order with strength $2T^2/|\Delta-Q|$. The small-$T$ formula therefore also requires $|2(\Delta-Q)+U|\gg4T^2/|\Delta-Q|$.

At the poles the ratios stay finite. Take $h=2$ and compare the upper with the lower line of the split pair.

**XPS at $Q=\Delta$, with $U>0$.** Write $V=\sqrt2\,T$. The doubly transferred state pushes $|1\rangle$ down by $V^2/U$, so the pair has energies $\pm V-V^2/(2U)$ and vectors $(1,\pm1-V/(2U))$. Overlap with $(1,-V/\Delta)$ and normalisation give

$$\frac{w_{\rm upper}}{w_{\rm lower}}=1-\sqrt2\,T\left(\frac4\Delta-\frac1U\right)+O(T^2).$$

**XAS at $Q=\Delta+U$.** The final vectors are $(1,\pm1)/\sqrt2$, and the projected ground state is proportional to $(1,-T/\Delta)$ to first order. Hence

$$\frac{w_{\rm upper}}{w_{\rm lower}}=1-\frac{4T}\Delta+O(T^2).$$

Each divergence thus becomes a pair of lines whose weights become equal as $T\to0$.

## 7. Leading correction in T for two holes

For $h=2$ use the abbreviations

$$e=\Delta-Q,\qquad D=\Delta+U-Q,\qquad W=2\Delta+U .$$

The ground-state vector, scaled to a first component of 1, is $(1,g_1,g_2)$ with

$$g_1=-\frac V\Delta\left(1-\frac{V^2}{\Delta^2}+\frac{V^2}{\Delta W}\right),\qquad g_2=\frac{V^2}{\Delta W}.$$

**XPS.** The ligand-hole vector is $(s_0,1,s_2)$, where

$$s_0=\frac Ve\left(1-\frac{V^2}{e^2}+\frac{V^2}{eD}\right),\qquad s_2=-\frac VD .$$

Its overlap with the ground state is $Vb_1+V^3b_3$, with

$$b_1=\frac1e-\frac1\Delta,\qquad b_3=-\frac1{e^3}+\frac1{e^2D}+\frac1{\Delta^3}-\frac1{\Delta^2W}-\frac1{\Delta WD}.$$

The ionic overlap is $1+V^2/(e\Delta)$. The squared norms of the ionic and ligand-hole vectors are $1+V^2/e^2$ and $1+V^2/e^2+V^2/D^2$. Together they give

$$r_P=V^2b_1^2\left[1+V^2\left(\frac{2b_3}{b_1}-\frac2{e\Delta}-\frac1{D^2}\right)+O(T^4)\right].$$

**XAS.** The projected ground state is proportional to $(1,y)$ with $y=g_1/\sqrt2$. The ionic final state is proportional to $(1,s)$ with $s=-\frac TD(1-\frac{T^2}{D^2})$ to this order. The final space has two dimensions, so $r_A=[(y-s)/(1+ys)]^2$. Expanding gives $r_A=(a_1T+a_3T^3)^2$ to the stated order, with

$$a_1=\frac1D-\frac1\Delta,\qquad a_3=\frac{2(\Delta+U)}{\Delta^3W}-\frac1{D^3}-\frac{a_1}{\Delta D}.$$

At the assumed $T$ the relative corrections are −0.0861 in XPS and −0.0394 in XAS. Both are negative, so both ratios initially grow more slowly than $T^2$.

**The zero moves.** At $Q=U$ we have $D=\Delta$ and $a_1=0$, which leaves

$$r_A=\frac{T^6U^2}{\Delta^6(2\Delta+U)^2}$$

as the leading weight. The zero itself survives. It requires $y=s$, and the two-level eigenvalue equation then gives

$$Q_0=\Delta+U-T\left(y-\frac1y\right)\simeq U\left[1-\frac{T^2}{\Delta(2\Delta+U)}\right].$$

Here the first expression uses the full ground-state value of $y$. For the NiO model it gives $Q_0=$ 7.984 eV.

## 8. Large hopping for two holes

When $T$ exceeds all other energies, the hopping fixes the states. For $h=2$ its eigenvectors are $(1,-\sqrt2,1)/2$, $(1,0,-1)/\sqrt2$ and $(1,\sqrt2,1)/2$, at energies $-2T$, $0$ and $2T$. The labels "ionic" and "ligand-hole" lose their meaning, so compare the second-lowest line with the lowest.

In XPS the initial and final Hamiltonians differ by $-Q$ times the number of transferred electrons. That number has a matrix element of magnitude $1/\sqrt2$ between the two lowest hopping states, which lie $2T$ apart. The ratio is therefore

$$\rho_P\simeq\frac{Q^2}{8T^2}.$$

In XAS, first-order perturbation of the ground state gives $y\simeq-1+(4\Delta+U)/(8T)$. The lowest final state has $s\simeq-1+D/(2T)$. With $1+ys\simeq2$,

$$\rho_A\simeq\frac{(4Q-3U)^2}{256\,T^2},\qquad \frac{\rho_A}{\rho_P}\simeq\frac12\left(1-\frac{3U}{4Q}\right)^2 .$$

The zero has moved from $Q=U$ at small $T$ to $Q=3U/4$ at large $T$. For the assumed $Q$ and $U$, the limiting quotient is 0.0556, larger than the small-$T$ value of $S$.

## 9. Numbers for the NiO model

The table compares the small-$T$ formulas with diagonalisation of the complete $h=2$ ladders. The other three energies stay fixed. In the XPS final state $Q>\Delta$, so the ligand-hole line lies below the ionic line. In XAS it lies above. The couplings in each ladder are nonzero for $T>0$, so its levels never cross, and each line keeps its label by order.

| $T$ (eV) | $r_P$, formula | $r_P$, diagonalised | $r_A$, formula | $r_A$, diagonalised |
|---|---|---|---|---|
| 0.5 | 0.125 | 0.116 | 2.78 × 10⁻⁴ | 2.67 × 10⁻⁴ |
| 1 | 0.500 | 0.405 | 0.00111 | 9.57 × 10⁻⁴ |
| 2 | 2.00 | 1.31 | 0.00444 | 0.00263 |

Between the second and third rows the diagonalised $r_P$ passes through 1: the ligand-hole line overtakes the ionic line in photoemission. In absorption the ligand-hole line remains the weaker one in all three rows.

At the assumed $T$, the diagonalised quotient $r_A/r_P$ is 0.00230. Two causes combine in the small-$T$ formula. Filling one of two holes contributes a factor $1/2$. The replacement of $Q$ by $Q-U$ contributes 0.00444, and this cancellation provides most of the suppression.